\section*{One-Way Thermal Collection Velocity of Electrons in GaAs}

\section{Problem}

A metal contact on n-type GaAs collects the electrons that reach the top of its barrier. Treat the electrons there as a nondegenerate gas in thermal equilibrium at $T=300$ K, in one isotropic parabolic valley of effective mass $m=0.067\,m_0$, where $m_0$ is the free-electron mass. The $x$ axis points towards the metal. Let $n$ be the density of all electrons at a plane of constant $x$, whichever way they move, and let $\Gamma$ be the number crossing unit area per unit time towards the metal. The collection velocity is defined by
\begin{equation}
v_R=\frac{\Gamma}{n}.
\label{def}
\end{equation}

\begin{enumerate}
\item Estimate $v_R$ by scaling, then calculate it.
\item Find the ratio of $v_R$ to the mean speed $\langle v\rangle$, and say what property of the gas fixes it.
\item Relate $v_R$ to the Richardson constant of the contact, and judge how far the model can be trusted for a typical diode.
\end{enumerate}

\section{First estimate by scaling}

The thermal energy $kT$ and the mass $m$ combine into a velocity in one way, apart from a pure number:
\begin{equation}
s=\sqrt{\frac{kT}{m}}
=\sqrt{\frac{4.142\times10^{-21}\ \mathrm{J}}{6.103\times10^{-32}\ \mathrm{kg}}}
\approx 2.6\times10^{5}\ \mathrm{m/s}=2.6\times10^{7}\ \mathrm{cm/s}.
\end{equation}
This is the root-mean-square value of one velocity component. Half of the electrons move towards the metal, so a reasonable estimate is
\begin{equation}
v_R\sim \tfrac12 s\approx1.3\times10^{7}\ \mathrm{cm/s}.
\end{equation}
The factor $\tfrac12$ is counted correctly. What remains a guess is that the forward-moving electrons have a mean normal velocity equal to $s$.

\section{Exact solution}

\subsection{The one-way flux}

In equilibrium the density of electrons in velocity space is the Maxwell distribution
\begin{equation}
f(\mathbf v)=n\left(\frac{m}{2\pi kT}\right)^{3/2}
\exp\left[-\frac{m(v_x^2+v_y^2+v_z^2)}{2kT}\right].
\end{equation}
Its prefactor makes $\int f\,d^3v=n$, because each of the three Gaussian integrals equals $\sqrt{2\pi kT/m}$. Electrons with normal velocity $v_x>0$ that cross unit area in a time $dt$ come from a layer of thickness $v_x\,dt$. Hence
\begin{equation}
\Gamma=\int_{v_x>0}v_x f\,d^3v .
\end{equation}
The integrals over $v_y$ and $v_z$ run over all values and cancel two of the three normalizing factors. This leaves
\begin{equation}
v_R=\frac{\Gamma}{n}=\sqrt{\frac{m}{2\pi kT}}
\int_0^\infty v_x\,e^{-mv_x^2/2kT}\,dv_x .
\end{equation}
With $w=mv_x^2/2kT$ we have $v_x\,dv_x=(kT/m)\,dw$, so the integral is $(kT/m)\int_0^\infty e^{-w}dw=kT/m$. Therefore
\begin{equation}
v_R=\sqrt{\frac{m}{2\pi kT}}\;\frac{kT}{m}=\sqrt{\frac{kT}{2\pi m}} .
\label{vr}
\end{equation}
For the given data,
\begin{equation}
v_R=\sqrt{\frac{4.142\times10^{-21}}{2\pi\times6.103\times10^{-32}}}\ \mathrm{m/s}
=1.04\times10^{5}\ \mathrm{m/s}=1.04\times10^{7}\ \mathrm{cm/s}.
\end{equation}

\subsection{The mean speed}

The speed $v=|\mathbf v|$ is averaged over all directions. A spherical shell has volume $4\pi v^2dv$, so with $a=m/2kT$
\begin{equation}
\langle v\rangle=4\pi\left(\frac a\pi\right)^{3/2}\int_0^\infty v^3e^{-av^2}dv .
\end{equation}
Setting $w=av^2$ gives $v^3dv=w\,dw/(2a^2)$. Since $\int_0^\infty we^{-w}dw=1$, the integral is $1/(2a^2)$, and
\begin{equation}
\langle v\rangle=\frac{4\pi}{2a^2}\,\frac{a^{3/2}}{\pi^{3/2}}
=\frac{2}{\sqrt{\pi a}}=\sqrt{\frac{8kT}{\pi m}}
=4.16\times10^{7}\ \mathrm{cm/s}.
\end{equation}
Dividing (\ref{vr}) by this result,
\begin{equation}
\frac{v_R}{\langle v\rangle}=\sqrt{\frac{kT}{2\pi m}\,\frac{\pi m}{8kT}}
=\sqrt{\frac1{16}}=\frac14 .
\end{equation}
The numbers agree: $4.157\times10^7/4=1.039\times10^7$ cm/s. The mean speed must not be replaced by the rms speed $\sqrt{3kT/m}=4.51\times10^7$ cm/s, a quarter of which is $1.13\times10^7$ cm/s, about 9\% above $v_R$.

\subsection{Where the quarter comes from}

Suppose that $f$ depends on the speed alone. An electron of speed $v$ at angle $\theta$ to the $x$ axis has $v_x=v\cos\theta$. Directions are uniformly spread over the solid angle $4\pi$, so with $\mu=\cos\theta$
\begin{equation}
\frac{\Gamma}{n}=\langle v\rangle\,\frac{1}{4\pi}\int_0^{2\pi}d\varphi\int_0^1\mu\,d\mu
=\langle v\rangle\,\frac{2\pi}{4\pi}\,\frac12=\frac{\langle v\rangle}{4}.
\label{quarter}
\end{equation}
One factor of a half selects the forward directions; the other is the average of $\cos\theta$ over them. The shape of the speed distribution does not enter. Isotropy fixes the ratio, and the Maxwell law is needed only for the value of $\langle v\rangle$.

Both statements can be tested by summing over states in $\mathbf k$ space, with cubic cells of side $0.1\sqrt{mkT}/\hbar$. The Maxwell gas gives a ratio of 0.2501. A degenerate Fermi gas with its Fermi level $3kT$ above the band edge gives 0.25005. A Maxwell gas drifting towards the plane at $0.5\sqrt{kT/m}$ gives 0.420, since it is not isotropic. The small excess in the first case is the error of the midpoint sum. For the function $ue^{-u^2/2}$, whose slope at $u=0$ is one and whose integral is one, that sum is too large by $0.1^2/24\approx4\times10^{-4}$, which is the relative excess found.

\section{Comparison of the estimate with the solution}

In units of $s$ the exact result is $v_R=s/\sqrt{2\pi}=0.40\,s$, whereas the estimate was $0.50\,s$. The estimate is 25\% too high relative to the exact value. The forward half has density $n/2$, so its mean normal velocity is
\begin{equation}
\frac{\Gamma}{n/2}=2v_R=\sqrt{\frac2\pi}\,s=0.80\,s=2.08\times10^{7}\ \mathrm{cm/s}.
\end{equation}
The guess had put $s$, an rms value, in place of this mean. The scaling with $\sqrt{T/m}$ was right. At fixed mass, $v_R$ is $9.5\times10^6$ cm/s at 250 K and $1.20\times10^7$ cm/s at 400 K.

The factor of two also matters for the meaning of $n$. If the metal absorbs every electron and sends none back, the plane holds just the forward half of the equilibrium gas. The flux is then $(n/2)(2v_R)=nv_R$, as before. The velocity $v_R$ belongs with the full equilibrium density $n$, and $2v_R$ with the forward half.

\section{The Richardson constant and the contact}

Let $\phi_B$ be the barrier energy measured from the Fermi level. Counting two spin states per $\mathbf k$, the equilibrium density at the barrier top is $n=N_c e^{-\phi_B/kT}$, with
\begin{equation}
N_c=2\int\frac{d^3k}{(2\pi)^3}e^{-\hbar^2k^2/2mkT}
=\frac{2}{(2\pi)^3}\left(\frac{2\pi mkT}{\hbar^2}\right)^{3/2}
=\frac{2(2\pi mkT)^{3/2}}{h^3}.
\end{equation}
The last step uses $\hbar=h/2\pi$. With $q$ the magnitude of the electron charge, the one-way current density is
\begin{equation}
J=q\,v_R N_c\,e^{-\phi_B/kT}.
\end{equation}
Its prefactor is
\begin{equation}
q\,v_RN_c=q\sqrt{\frac{kT}{2\pi m}}\;\frac{2(2\pi mkT)^{3/2}}{h^3}
=\frac{2q(2\pi m)(kT)^2}{h^3}=A^*T^2,
\qquad A^*=\frac{4\pi qmk^2}{h^3}.
\end{equation}
Thus $v_R=A^*T^2/(qN_c)$. With $A^*=8.05$ A/(cm$^2$K$^2$) and $N_c=4.35\times10^{17}$ cm$^{-3}$ this again gives $1.04\times10^7$ cm/s. A larger mass lowers $v_R$ as $m^{-1/2}$ but raises $N_c$ as $m^{3/2}$, so $A^*$ grows in proportion to $m$.

Take as rough typical values a barrier of 0.8 eV, a doping $N_d=10^{16}$ cm$^{-3}$ and a relative permittivity of 12.9. Then
\begin{equation}
J=8.052\times300^2\times e^{-0.8/0.02585}\ \mathrm{A/cm^2}
=2.6\times10^{-8}\ \mathrm{A/cm^2}.
\end{equation}
At zero bias an equal current flows the other way and the net current vanishes.

The same $J$ follows from the bulk. There the band edge lies $kT\ln(N_c/N_d)$ above the Fermi level, so the bands bend by $\Delta=\phi_B-kT\ln(N_c/N_d)=0.70$ eV. If collisions on the way are ignored, bulk electrons with $mv_x^2/2>\Delta$ can cross. The flux integral now starts at $w=\Delta/kT$ and gives $J=qN_dv_Re^{-\Delta/kT}$. Since $N_de^{-\Delta/kT}=N_ce^{-\phi_B/kT}$, the two currents are equal. Real electrons may well collide inside the depletion layer, but in equilibrium collisions leave the density at the barrier top, and hence $J$, unchanged.

\section{How far the model holds}

\paragraph{Corrections to the velocity.} The GaAs band departs from a parabola roughly as $E(1+\alpha E)=\hbar^2k^2/2m$, with $\alpha\approx0.6$ eV$^{-1}$. By (\ref{quarter}), $\Gamma$ is a quarter of the integral of speed times density of states times occupation. As the speed is $\hbar^{-1}dE/dk$ and the density of states is $(k^2/\pi^2)\,dk/dE$, their product is $k^2/(\pi^2\hbar)$. Hence
\begin{equation}
\Gamma\propto\int_0^\infty E(1+\alpha E)e^{-E/kT}dE\propto1+2\alpha kT .
\end{equation}
For the density, integration by parts of $k^2\,dk/dE=\tfrac13\,d(k^3)/dE$ gives, to first order in $\alpha$,
\begin{equation}
n\propto\int_0^\infty E^{3/2}\left(1+\tfrac32\alpha E\right)e^{-E/kT}dE
\propto1+\tfrac32\cdot\tfrac52\,\alpha kT .
\end{equation}
The velocity therefore changes by the factor $1+(2-\tfrac{15}{4})\alpha kT=1-\tfrac74\alpha kT$, a fall of 2.7\%. Numerical integration without the expansion gives 2.6\%, so $v_R$ becomes about $1.01\times10^7$ cm/s. Degeneracy would raise the ratio $\Gamma/n$ by 0.24\% at a plane in the bulk, where $N_d/N_c=0.023$; at the barrier top the gas is far more dilute. The L valleys, taken roughly 0.29 eV higher with a density-of-states mass of $0.56\,m_0$, hold about $3\times10^{-4}$ of the population of the lowest valley in equilibrium.

\paragraph{Collisions.} A rough mobility of 8000 cm$^2$/Vs corresponds to a mean free path of about 130 nm. The field at the contact follows from integrating Poisson's equation over the band bending, including the tail of mobile electrons:
\begin{equation}
F=\sqrt{\frac{2N_d(\Delta-kT)}{\varepsilon}}\approx44\ \mathrm{kV/cm},
\end{equation}
where $\varepsilon$ is the permittivity. The barrier falls by $kT$ within $kT/qF=5.9$ nm, much less than the free path, which supports collision-free crossing. The comparison is rough, because a single free path, taken from the bulk mobility, stands for electrons of all energies.

\paragraph{Corrections to the current.} The image force adds $-q^2/(16\pi\varepsilon x')$ to the barrier energy at distance $x'$ from the metal, while the field contributes $-qFx'$. Their sum is greatest where the two terms are equal, at $x'=2.5$ nm, and lowers the barrier by $q\sqrt{qF/4\pi\varepsilon}=0.022$ eV. This multiplies $J$ by about 2.3 through the density at the top and leaves $v_R$ unchanged.

Electrons can also tunnel below the top. For a triangular barrier without image force, an electron at energy $ukT$ below the top has the WKB exponent
\begin{equation}
\frac2\hbar\int_0^{ukT/qF}\sqrt{2m(ukT-qFx')}\,dx'
=\frac{4\sqrt{2m}\,(kT)^{3/2}}{3\hbar qF}\,u^{3/2}=1.69\,u^{3/2}.
\end{equation}
The supply of electrons grows as $e^u$ below the top, so the ratio of tunnelling to over-barrier current is $\int_0^{\Delta/kT}\exp(u-1.69u^{3/2})\,du\approx1.1$. The WKB form is crude near the top, where most of this current flows, so the number shows an order of magnitude. The two current corrections refer to different barrier shapes and should not be multiplied. Quantum reflection at the contact has been left out of both estimates. It reduces the collected flux, depends on the metal and on the shape of the barrier, and can cancel a large part of these gains.

For a diode with these typical parameters, the corrections estimated here thus change the equilibrium velocity $v_R$ by a few per cent, but the current by much more. The assumption of a fixed barrier crossed only from above is a poor one here: each estimate of its failure, made without quantum reflection, raises the zero-bias one-way current by a factor of about two. These factors show the size of the separate effects, not the net change of the current. Forward bias reduces the band bending and hence $F$, which weakens both effects at fixed doping. The values used here are collected in the numerical output.

\section*{Calculated quantities}
\begin{verbatim}
Effective mass ratio: 0.067
Effective mass: 6.103e-32 kg
Temperature: 300 K
kT: 4.142e-21 J
kT: 0.02585 eV
Collection velocity v_R, formula: 1.039e+05 m/s
Collection velocity v_R, formula: 1.039e+07 cm/s
Collection velocity, k-space sum: 1.04e+07 cm/s
Mean speed, formula: 4.157e+07 cm/s
Mean speed, k-space sum: 4.157e+07 cm/s
Ratio v_R/mean speed, k-space sum: 0.25010
Rms speed: 4.512e+07 cm/s
One quarter of rms speed: 1.128e+07 cm/s
Mean normal velocity of forward half: 2.079e+07 cm/s
Same ratio, isotropic Fermi gas (eta = 3): 0.25005
Same ratio, gas drifting at 0.5 sqrt(kT/m): 0.420
Nc: 4.352e+17 cm^-3
Richardson constant A*: 8.052 A/(cm2 K2)
A* T^2/(q Nc): 1.039e+07 cm/s
Barrier height (rough): 0.8 eV
Doping (rough): 1e+16 cm^-3
Relative permittivity (rough): 12.9
Mobility (rough): 8000 cm2/Vs
Band bending at zero bias: 0.702 eV
One-way current density: 2.63e-08 A/cm2
Same from bulk electrons above barrier: 2.63e-08 A/cm2
v_R at 250 K: 9.49e+06 cm/s
v_R at 400 K: 1.2e+07 cm/s
Nonparabolicity coefficient (rough): 0.6 1/eV
Change of v_R by nonparabolicity: -2.64 %
First-order estimate of that change: -2.71 %
Nd/Nc: 0.023
Change of v_R by bulk degeneracy: 0.24 %
L valley energy above Gamma (rough): 0.29 eV
L valley density-of-states mass ratio (rough): 0.56
L/Gamma population ratio: 3.2e-04
Field at contact: 43.6 kV/cm
Mean free path from mobility: 127 nm
Distance for barrier to fall by kT: 5.9 nm
Image-force maximum from metal: 2.5 nm
Image-force barrier lowering: 0.022 eV
Current factor from lowering: 2.3
WKB exponent at kT below top: 1.69
WKB tunnel/over-barrier current ratio: 1.1
\end{verbatim}
